# Counterpoise Gradients with Ghost Centres and Superposition Shifts in a Dimer: verification in Python

```python
"""Counterpoise (CP) gradients and the effect of basis superposition error.

Result under test: V_unc = V_CP - B, where B >= 0 is the summed lowering of
the fragment energies by ghost functions. The CP gradient needs derivatives
of each fragment energy at BOTH its real and its ghost centres. To first order
B shifts the minimum by B'/k and the force constant by g*B'/k - B'', where
k and g are the second and third derivatives of V_CP at its minimum.
Energies are in Ry, lengths in bohr; masses are in units of 2 electron masses.
The example is singlet Li2 (RHF) with doublet Li fragments (UHF).
"""
from functools import lru_cache
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.chebyshev import chebpts1
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf

Z = 3
RY_J = const.physical_constants["Rydberg constant times hc in J"][0]
RY_CM = const.Rydberg / 100.0
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
MASS_U = 7.0
MASS = MASS_U * const.atomic_mass / (2.0 * const.m_e)
TEMPERATURE = 300.0


@lru_cache(None)
def atomic_density(basis):
    """Spin densities of an isolated atom, used only as starting guesses."""
    atom = gto.M(atom="Li 0 0 0", basis=basis, spin=1, verbose=0)
    mf = scf.UHF(atom)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return np.array(mf.make_rdm1())


def solve(positions, bases, nuclei, gradient=False):
    """HF energy; centres absent from nuclei are ghosts. Optional gradient."""
    positions = np.asarray(positions, dtype=float)
    count = len(positions)
    electrons = Z * len(nuclei)
    spin = electrons % 2
    labels = ["Li%d" % (i + 1) for i in range(count)]
    mol = gto.M(atom=[(labels[i], [float(x) for x in positions[i]])
                      for i in range(count)],
                basis={labels[i]: bases[i] for i in range(count)},
                unit="Bohr", charge=Z * count - electrons, spin=spin,
                verbose=0)
    slices = mol.aoslice_by_atom()[:, 2:4]
    core = mol.intor("int1e_kin")
    for c in nuclei:
        with mol.with_rinv_origin(positions[c]):
            core = core - Z * mol.intor("int1e_rinv")
    repulsion = 0.0
    for i, a in enumerate(nuclei):
        for b in nuclei[i + 1:]:
            repulsion += Z * Z / np.linalg.norm(positions[a] - positions[b])
    guess = np.zeros((2, mol.nao, mol.nao))
    for c in nuclei:
        p, q = slices[c]
        guess[:, p:q, p:q] = atomic_density(bases[c])
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.get_hcore = lambda *args: core
    mf.energy_nuc = lambda *args: repulsion
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 200
    energy = 2.0 * mf.kernel(dm0=guess if spin else guess.sum(axis=0))
    assert mf.converged
    if not gradient:
        return energy

    if spin:
        orbitals, occupations, levels = mf.mo_coeff, mf.mo_occ, mf.mo_energy
    else:
        orbitals = [mf.mo_coeff] * 2
        occupations = [mf.mo_occ / 2] * 2
        levels = [mf.mo_energy] * 2
    spin_density = [(v * n) @ v.T for v, n in zip(orbitals, occupations)]
    density = sum(spin_density)
    weighted = sum((v * (n * e)) @ v.T
                   for v, n, e in zip(orbitals, occupations, levels))
    bra_core = mol.intor("int1e_ipkin")
    bra_attraction = {}
    for c in nuclei:
        with mol.with_rinv_origin(positions[c]):
            bra_attraction[c] = mol.intor("int1e_iprinv")
        bra_core = bra_core - Z * bra_attraction[c]
    bra_overlap = mol.intor("int1e_ipovlp")
    bra_eri = mol.intor("int2e_ip1")
    local = -2 * bra_core * density + 2 * bra_overlap * weighted
    local -= 2 * np.einsum("xijkl,kl->xij", bra_eri, density) * density
    for d in spin_density:
        local += 2 * np.einsum("xijkl,jk->xil", bra_eri, d) * d
    result = np.zeros((count, 3))
    for c in range(count):
        p, q = slices[c]
        result[c] = local[:, p:q, :].sum(axis=(1, 2))
        if c in nuclei:
            result[c] -= 2 * Z * np.einsum("xij,ij->x", bra_attraction[c],
                                           density)
            for other in nuclei:
                if other != c:
                    r = positions[c] - positions[other]
                    result[c] -= Z * Z * r / np.linalg.norm(r) ** 3
    return energy, 2.0 * result


def pair_positions(distance):
    return np.array([[0.0, 0.0, 0.0], [0.0, 0.0, distance]])


def cp_energy(positions, bases):
    value = solve(positions, bases, (0, 1))
    for c in (0, 1):
        value -= solve(positions, bases, (c,))
        value += solve([positions[c]], [bases[c]], (0,))
    return value


def gradient_parts(positions, bases):
    pair = solve(positions, bases, (0, 1), True)[1]
    a = solve(positions, bases, (0,), True)[1]
    b = solve(positions, bases, (1,), True)[1]
    real = -np.array([a[0], b[1]])
    ghost = -np.array([b[0], a[1]])
    return pair, real, ghost


# A two-atom fragment and an off-axis ghost: all Cartesian components.
centres = np.array([[0.0, 0.0, 0.0], [0.0, 0.3, 5.2], [4.6, 0.7, 2.0]])
small = ["sto-3g"] * 3


def fragment_lowering(x):
    return solve(x[:2], small[:2], (0, 1)) - solve(x, small, (0, 1))


full_gradient = solve(centres, small, (0, 1), True)[1]
lowering_gradient = -full_gradient.copy()
lowering_gradient[:2] += solve(centres[:2], small[:2], (0, 1), True)[1]
step = 1e-3
numeric = np.zeros((3, 3))
for c in range(3):
    for axis in range(3):
        shift = np.zeros((3, 3))
        shift[c, axis] = step
        numeric[c, axis] = (fragment_lowering(centres + shift)
                            - fragment_lowering(centres - shift)) / (2 * step)
fragment_error = np.max(abs(numeric - lowering_gradient))
assert fragment_error < 2e-6
assert np.max(abs(full_gradient.sum(axis=0))) < 2e-6
assert np.max(abs(np.cross(centres, full_gradient).sum(axis=0))) < 1e-5

# Unequal bases expose a net force when ghost derivatives are dropped.
mixed = ["3-21g", "sto-3g"]
test_distance = 5.5
x = pair_positions(test_distance)
pair, real, ghost = gradient_parts(x, mixed)
cp_mixed = pair + real + ghost
for c in (0, 1):
    shift = np.zeros((2, 3))
    shift[c, 2] = step
    derivative = (cp_energy(x + shift, mixed)
                  - cp_energy(x - shift, mixed)) / (2 * step)
    assert abs(derivative - cp_mixed[c, 2]) < 2e-6
net_full = -cp_mixed[:, 2].sum()
net_missing = -(pair + real)[:, 2].sum()
assert abs(net_full) < 2e-6
assert abs(net_missing) > 1e-5

# Potential curves from separately converged energies.
LOW, HIGH, NODES = 3.8, 8.5, 18
distances = (LOW + HIGH) / 2 + (HIGH - LOW) / 2 * chebpts1(NODES)


def curves(basis):
    own = solve([[0, 0, 0]], [basis], (0,))
    uncorrected, lowering = [], []
    for r in distances:
        x = pair_positions(r)
        uncorrected.append(solve(x, [basis] * 2, (0, 1)) - 2 * own)
        lowering.append(2 * (own - solve(x, [basis] * 2, (0,))))
    assert min(lowering) > -1e-9
    fits = [Chebyshev.fit(distances, np.array(y), NODES - 1,
                          domain=[LOW, HIGH])
            for y in (uncorrected, lowering)]
    return fits[0], fits[1], own


def minimum(potential):
    grid = np.linspace(LOW, HIGH, 2001)
    i = int(np.argmin(potential(grid)))
    assert 0 < i < len(grid) - 1
    return brentq(potential.deriv(), grid[i - 1], grid[i + 1], xtol=1e-12)


def frequency(potential):
    r = minimum(potential)
    return np.sqrt(potential.deriv(2)(r) / (MASS / 2))


def thermal_mean(potential, temperature):
    grid = np.linspace(LOW, HIGH, 40001)
    energy = potential(grid) - potential(minimum(potential))
    weight = grid**2 * np.exp(-energy * RY_J / (const.k * temperature))
    assert max(weight[0], weight[-1]) < 1e-3 * weight.max()
    return np.sum(grid * weight) / np.sum(weight)


def thermal_formula(potential, temperature):
    r = minimum(potential)
    k2, k3 = potential.deriv(2)(r), potential.deriv(3)(r)
    kt = const.k * temperature / RY_J
    return r + kt * (2 / (k2 * r) - k3 / (2 * k2**2))


basis_names = ["sto-3g", "3-21g", "def2-tzvp"]
data = {name: curves(name) for name in basis_names}
unc, lower, own_energy = data["sto-3g"]
cp = unc + lower
half = unc + 0.5 * lower
r_unc, r_cp, r_half = minimum(unc), minimum(cp), minimum(half)

# Interpolated slopes and curvature against integral-derivative gradients.
same = ["sto-3g"] * 2
pair, real, ghost = gradient_parts(pair_positions(test_distance), same)
slope_cp = (pair + real + ghost)[1, 2]
slope_missing = (pair + real)[1, 2]
assert abs(slope_cp - cp.deriv()(test_distance)) < 1e-5
assert abs(slope_missing - half.deriv()(test_distance)) < 1e-5
slopes = []
for r in (r_cp - 0.02, r_cp + 0.02):
    slopes.append(sum(gradient_parts(pair_positions(r), same))[1, 2])
k = cp.deriv(2)(r_cp)
assert abs((slopes[1] - slopes[0]) / 0.04 / k - 1) < 5e-3

# First-order response against direct minimization.
g = cp.deriv(3)(r_cp)
b1, b2 = lower.deriv()(r_cp), lower.deriv(2)(r_cp)
response_r = b1 / k
stiffening, softening = g * b1 / k, -b2
response_k = stiffening + softening
lam = 0.02
plus, minus = cp - lam * lower, cp + lam * lower
r_plus, r_minus = minimum(plus), minimum(minus)
direct_r = (r_plus - r_minus) / (2 * lam)
direct_k = (plus.deriv(2)(r_plus) - minus.deriv(2)(r_minus)) / (2 * lam)
assert abs(direct_r - response_r) < 0.01 * abs(response_r) + 1e-7
assert abs(direct_k - response_k) < 0.01 * (abs(stiffening) + abs(softening))

# Low-temperature formula against Boltzmann quadrature.
for potential in (unc, cp):
    exact = thermal_mean(potential, 10.0)
    estimate = thermal_formula(potential, 10.0)
    assert abs(exact - estimate) < 0.05 * abs(exact - minimum(potential))

# A small-amplitude trajectory of two separate atoms checks the frequency.
omega_unc, omega_cp, omega_half = map(frequency, (unc, cp, half))
dt = 2 * np.pi / omega_cp / 400
position = np.array([0.0, r_cp + 0.01])
velocity = np.zeros(2)
slope_function = cp.deriv()


def pair_force(xyz):
    slope = slope_function(xyz[1] - xyz[0])
    return np.array([slope, -slope])


force = pair_force(position)
turning_times, previous = [], 0.0
for n in range(1, 900):
    velocity += 0.5 * dt * force / MASS
    position += dt * velocity
    force = pair_force(position)
    velocity += 0.5 * dt * force / MASS
    relative = velocity[1] - velocity[0]
    if previous * relative < 0:
        turning_times.append((n - 1 + previous / (previous - relative)) * dt)
    previous = relative
assert len(turning_times) >= 2
trajectory_omega = np.pi / (turning_times[1] - turning_times[0])
assert abs(trajectory_omega / omega_cp - 1) < 1e-3

# The large basis must have the smaller superposition error and shift.
large_unc, large_lower, _ = data["def2-tzvp"]
large_cp = large_unc + large_lower
assert large_lower(minimum(large_cp)) < lower(r_cp)
assert abs(minimum(large_unc) - minimum(large_cp)) < abs(r_unc - r_cp)

print(f"Li mass = {MASS_U:.1f} u; temperature = {TEMPERATURE:.0f} K")
print(f"off-axis ghost: largest gradient error = {fragment_error:.1e} Ry/bohr")
print(f"mixed bases, R = {test_distance:.2f} bohr")
print(f"  net force, ghost terms kept = {net_full:.1e} Ry/bohr")
print(f"  net force, ghost terms dropped = {net_missing:.6f} Ry/bohr")
print(f"STO-3G Li energy, own basis = {own_energy:.6f} Ry")
print(f"STO-3G dV/dR parts at R = {test_distance:.2f} bohr, in Ry/bohr")
print(f"  uncorrected = {pair[1, 2]:.6f}")
print(f"  real-centre correction = {real[1, 2]:.6f}")
print(f"  ghost-centre correction = {ghost[1, 2]:.6f}")
print(f"  CP total = {slope_cp:.6f}")
print("STO-3G derivatives at the CP minimum")
print(f"  k = {k:.6f} Ry/bohr^2; g = {g:.6f} Ry/bohr^3")
print(f"  B' = {b1:.6f} Ry/bohr; B'' = {b2:.6f} Ry/bohr^2")
print(f"  g*B'/k = {stiffening:.6f} Ry/bohr^2")
print(f"  first-order change of k = {response_k:.6f} Ry/bohr^2")
actual_dk = unc.deriv(2)(r_unc) - k
print(f"  full change of k = {actual_dk:.6f} Ry/bohr^2")
print("STO-3G shifts, uncorrected minus CP")
print(f"  R_e first order = {response_r:.5f} bohr")
print(f"  R_e direct = {r_unc - r_cp:.5f} bohr"
      f" = {(r_unc - r_cp) * BOHR_ANG:.5f} angstrom")
first_omega = omega_cp * response_k / (2 * k)
print(f"  frequency first order = {first_omega * 1e3:.5f} mRy")
print(f"  frequency direct = {(omega_unc - omega_cp) * 1e3:.5f} mRy"
      f" = {(omega_unc - omega_cp) * RY_CM:.2f} cm^-1")
mean_unc = thermal_mean(unc, TEMPERATURE)
mean_cp = thermal_mean(cp, TEMPERATURE)
print(f"  mean R at 300 K = {mean_unc - mean_cp:.5f} bohr"
      f" = {(mean_unc - mean_cp) * BOHR_ANG:.5f} angstrom")
print("STO-3G with ghost derivatives dropped")
print(f"  R_e = {r_half:.5f} bohr; frequency = {omega_half * 1e3:.5f} mRy")
print(f"trajectory frequency, CP = {trajectory_omega * 1e3:.5f} mRy")
print("low-temperature formula applied at 300 K, STO-3G")
print(f"  mean R uncorrected = {thermal_formula(unc, 300):.5f} bohr")
print(f"  mean R CP = {thermal_formula(cp, 300):.5f} bohr")
for name in basis_names:
    u, b, _ = data[name]
    c = u + b
    ru, rc = minimum(u), minimum(c)
    print(f"{name}: B at CP minimum = {b(rc) * 1e3:.5f} mRy")
    print(f"  V at minimum: uncorrected {u(ru) * 1e3:.4f},"
          f" CP {c(rc) * 1e3:.4f} mRy")
    print(f"  R_e: uncorrected {ru:.5f}, CP {rc:.5f} bohr")
    print(f"  frequency: uncorrected {frequency(u) * 1e3:.5f},"
          f" CP {frequency(c) * 1e3:.5f} mRy")
    print(f"  mean R at 300 K: uncorrected {thermal_mean(u, 300):.5f},"
          f" CP {thermal_mean(c, 300):.5f} bohr")
print("tests ok")
```

It prints:

```
Li mass = 7.0 u; temperature = 300 K
off-axis ghost: largest gradient error = 1.8e-09 Ry/bohr
mixed bases, R = 5.50 bohr
  net force, ghost terms kept = -9.9e-17 Ry/bohr
  net force, ghost terms dropped = 0.003296 Ry/bohr
STO-3G Li energy, own basis = -14.631052 Ry
STO-3G dV/dR parts at R = 5.50 bohr, in Ry/bohr
  uncorrected = 0.014994
  real-centre correction = -0.001546
  ghost-centre correction = -0.001546
  CP total = 0.011901
STO-3G derivatives at the CP minimum
  k = 0.040273 Ry/bohr^2; g = -0.036280 Ry/bohr^3
  B' = -0.002612 Ry/bohr; B'' = -0.001817 Ry/bohr^2
  g*B'/k = 0.002353 Ry/bohr^2
  first-order change of k = 0.004171 Ry/bohr^2
  full change of k = 0.004213 Ry/bohr^2
STO-3G shifts, uncorrected minus CP
  R_e first order = -0.06487 bohr
  R_e direct = -0.06036 bohr = -0.03194 angstrom
  frequency first order = 0.18398 mRy
  frequency direct = 0.18123 mRy = 19.89 cm^-1
  mean R at 300 K = -0.06367 bohr = -0.03369 angstrom
STO-3G with ghost derivatives dropped
  R_e = 5.12460 bohr; frequency = 3.64442 mRy
trajectory frequency, CP = 3.55312 mRy
low-temperature formula applied at 300 K, STO-3G
  mean R uncorrected = 5.13177 bohr
  mean R CP = 5.19542 bohr
sto-3g: B at CP minimum = 10.77256 mRy
  V at minimum: uncorrected -15.3906, CP -4.5385 mRy
  R_e: uncorrected 5.09550, CP 5.15586 bohr
  frequency: uncorrected 3.73433, CP 3.55310 mRy
  mean R at 300 K: uncorrected 5.13228, CP 5.19595 bohr
3-21g: B at CP minimum = 2.25755 mRy
  V at minimum: uncorrected -12.4555, CP -10.1860 mRy
  R_e: uncorrected 5.32091, CP 5.34892 bohr
  frequency: uncorrected 3.10439, CP 3.04138 mRy
  mean R at 300 K: uncorrected 5.37775, CP 5.40703 bohr
def2-tzvp: B at CP minimum = 0.00522 mRy
  V at minimum: uncorrected -11.2305, CP -11.2253 mRy
  R_e: uncorrected 5.28744, CP 5.28749 bohr
  frequency: uncorrected 3.02978, CP 3.02973 mRy
  mean R at 300 K: uncorrected 5.34555, CP 5.34560 bohr
tests ok
```
